# Absorbed Power at the Onset of Thermal Bistability in a Silicon Cavity

**Question.** A silicon photonic-crystal cavity resonates at 1550 nm with a loaded quality factor of 100000. Each watt absorbed in it would raise its temperature by 50000 K, and each kelvin moves its resonance by 0.075 nm to longer wavelength. How much absorbed power makes the cavity thermally bistable, how does that power scale with the cavity parameters, and when can the estimate be trusted?

**Answer.**

## What has to be compared

Absorbed light heats the cavity, and the heat moves the resonance. The shift matters once it is comparable with the linewidth, because the absorbed power then depends noticeably on the shift that it causes. The first quantity needed is therefore the linewidth.

Let $a$ be the mode amplitude, normalized so that $|a|^2=U$ is the stored energy. Without a drive the energy decays at the rate $\omega_0/Q$, so the amplitude decays at half that rate. With a drive of strength $F$ at frequency $\omega$,

$$\frac{da}{dt}=-\left(i\omega_0+\frac{\omega_0}{2Q}\right)a+F e^{-i\omega t}.$$

Inserting $a\propto e^{-i\omega t}$ and taking the squared modulus gives

$$U=\frac{|F|^2}{(\omega-\omega_0)^2+(\omega_0/2Q)^2}.$$

The energy falls to half its peak at $\omega-\omega_0=\pm\omega_0/2Q$, so the full width is $\omega_0/Q$. For small changes $|d\lambda|/\lambda=|d\omega|/\omega$, and the full width in wavelength is

$$w=\frac{\lambda_0}{Q}=\frac{1550\ \text{nm}}{100000}=15.5\ \text{pm}.$$

Let $R$ be the thermal resistance, $k$ the tuning coefficient and $T$ the temperature rise. In the steady state $T=RP_{\rm abs}$, and the resonance moves by $kT$. The absorbed power that shifts it by one full linewidth is

$$P_w=\frac{w}{Rk}=\frac{0.0155\ \text{nm}}{(50000\ \text{K/W})(0.075\ \text{nm/K})}=4.13\ \mu\text{W}.$$

This fixes the scale and the scaling. The numerical factor in front follows from the shape of the line.

## The heat balance

Four assumptions define the model. There is one Lorentzian mode. The quantities $R$, $k$ and $Q$ are constant. The temperature changes slowly compared with the photon lifetime $Q/\omega_0$, so the stored energy follows the resonance at once. Finally, absorption is linear: the absorbed power is proportional to the stored energy.

Let $P_{\rm pk}$ be the power absorbed when the laser sits on the heated resonance, at the given input power. If the laser is offset by $\delta$ to the long-wavelength side of the cold resonance, its distance from the heated one is $\delta-kT$, and

$$T=\frac{RP_{\rm pk}}{1+\left[2(\delta-kT)/w\right]^2}.$$

Measure all wavelengths in half-linewidths:

$$x=\frac{2\delta}{w},\qquad y=\frac{2kT}{w},\qquad Y=\frac{2kRP_{\rm pk}}{w}.$$

Multiplying the heat balance by $2k/w$ turns it into

$$y=\frac{Y}{1+(x-y)^2}.$$

Multiplied out, this is a cubic in $y$, with one or three real roots apart from merging roots. It is easier to use the distance from the heated resonance, $u=x-y$, as the parameter. Then $y=Y/(1+u^2)$, and

$$x(u)=u+\frac{Y}{1+u^2}.$$

Each $u$ gives one steady state, together with the laser wavelength at which it occurs. As $u$ runs from $-\infty$ to $+\infty$, so does $x$. If $x(u)$ rises throughout, each laser wavelength has one steady state. If $x(u)$ falls somewhere, it passes through some values three times. Several steady states therefore exist if and only if the slope

$$\frac{dx}{du}=1-Y g(u),\qquad g(u)=\frac{2u}{(1+u^2)^2},$$

becomes negative somewhere.

## The threshold

The slope first reaches zero where $g$ is largest, on the steepest part of the line. Differentiating,

$$g'(u)=\frac{2(1+u^2)-8u^2}{(1+u^2)^3}=\frac{2-6u^2}{(1+u^2)^3},$$

which vanishes for positive $u$ at $u_c=1/\sqrt3$. There $1+u_c^2=4/3$, and

$$g(u_c)=\frac{2/\sqrt3}{16/9}=\frac{3\sqrt3}{8}.$$

Bistability requires $Yg(u_c)>1$, that is, $Y>Y_c=8/(3\sqrt3)=1.540$. Since $P_{\rm pk}=(Y/2)P_w$, the threshold is

$$P_c=\frac{4}{3\sqrt3}\,\frac{\lambda_0}{QRk}=0.770\times4.13\ \mu\text{W}=3.18\ \mu\text{W}.$$

For this cavity the threshold is thus about three microwatts. As a test, the real roots of the original cubic were counted over a fine range of laser offsets while $P_{\rm pk}$ was varied. Three roots first appeared at 3.18 µW.

The number refers to the power absorbed on the heated resonance. At the critical point the laser is not there. It sits at $u_c$ on the long-wavelength flank, where the Lorentzian is $1/(1+u_c^2)=3/4$, so the cavity then absorbs

$$\tfrac34P_c=2.39\ \mu\text{W}.$$

The temperature rise is $50000\times2.39\times10^{-6}=0.119$ K and the thermal shift is 8.95 pm. The laser offset follows from

$$x_c=u_c+\tfrac34Y_c=\frac1{\sqrt3}+\frac2{\sqrt3}=\sqrt3,$$

so $\delta_c=\sqrt3\,w/2=13.4$ pm. On resonance at the same input power, the rise would be 0.159 K and the shift 11.9 pm. A fraction of a kelvin suffices because the line is so narrow.

## Which states are stable

Let $\tau$ be the thermal relaxation time. Out of balance, the shift obeys

$$\tau\frac{dy}{dt}=-y+\frac{Y}{1+(x-y)^2}.$$

Add a small deviation $\eta$ to a steady value of $y$ at fixed $x$. This changes $u$ by $-\eta$. Since the derivative of $1/(1+u^2)$ is $-g(u)$, the absorption term changes by $+Yg(u)\eta$, and

$$\tau\frac{d\eta}{dt}=-\left[1-Yg(u)\right]\eta=-\frac{dx}{du}\,\eta.$$

States on rising parts of $x(u)$ are stable, and those on the falling part are unstable. Of three coexisting states, the outer two are stable and the middle one is not.

The sign has a direct meaning. Where $u>0$, the laser lies on the long-wavelength side of the heated resonance. A little extra heat moves the resonance towards the laser, and absorption grows. This feedback is positive, and above threshold it can outrun the cooling. Where $u<0$, extra heat moves the resonance away from the laser, and the feedback is restoring.

A slow sweep towards longer wavelength therefore carries the resonance along with the laser, until the hot state ends at a fold, where $dx/du=0$. The temperature then drops. On the return sweep the cavity stays cool until the other fold, and there it jumps to the hot state.

This was tested by letting the temperature relax at each laser position in sweeps with steps of 0.155 pm. At $0.9P_c$ the two sweep directions agreed to within $10^{-10}$ K. At $2P_c$ they differed by up to 0.28 K. The jumps came at 24.57 pm going up and 18.83 pm going down, against calculated folds at 24.51 and 18.91 pm. The differences are smaller than one sweep step.

## How wide the bistable range is

Crossing the threshold does not at once give a wide hysteresis. Put $Y=(1+\epsilon)Y_c$ with small $\epsilon$, and $u=u_c+v$. Since $g'(u_c)=0$, the expansion of $g$ starts with its second derivative. At $u_c$ the numerator of $g'$ vanishes, so only its derivative, $-12u_c$, contributes:

$$g''(u_c)=-\frac{12/\sqrt3}{(4/3)^3}=-\frac{81}{16\sqrt3}.$$

With $Y_cg(u_c)=1$ and $\tfrac12Y_c|g''(u_c)|=\tfrac94$, the slope to leading order is

$$\frac{dx}{du}\simeq-\epsilon+\frac94v^2.$$

The folds lie at $v=\pm v_0$ with $v_0=\tfrac23\sqrt\epsilon$. The fall of $x$ between them is

$$\Delta x=\int_{-v_0}^{v_0}\left(\epsilon-\frac94v^2\right)dv=2\epsilon v_0-\frac32v_0^3=\frac89\epsilon^{3/2}.$$

One unit of $x$ is half a linewidth, so the bistable range is

$$\Delta\delta\simeq\frac49\,w\,\epsilon^{3/2}.$$

Ten percent above threshold this is about 0.2 pm, little more than one percent of the linewidth. An experiment that recognizes bistability by a clearly open loop will therefore report a power above $P_c$. At $2P_c$ the formula, used beyond its range, gives 6.9 pm, while the calculated folds are 5.6 pm apart.

Far above threshold, $Y\gg1$, the folds separate. The condition $2uY=(1+u^2)^2$ then has one small and one large solution. The small one is $u\simeq1/(2Y)$, so the upward jump (the one in the upward sweep, where the temperature drops) occurs at $x\simeq Y$, or

$$\delta_{\rm up}\simeq kRP_{\rm pk}.$$

The laser has followed the resonance almost to its full thermal shift. For the large solution $u^3\simeq2Y$, and

$$x\simeq u+\frac{Y}{u^2}\simeq u+\frac u2=\frac32(2Y)^{1/3}.$$

The upward jump moves in proportion to the power, the downward jump only as its cube root. In this limit, and with linear absorption, the slope of the upward jump position against $P_{\rm pk}$ gives the product $kR$.

## How the threshold scales

The law $P_c\propto\lambda_0/(QRk)$ concerns absorbed power. With the other parameters held fixed, doubling $Q$ halves the threshold to 1.59 µW, and so does doubling $R$. The fraction of the light that is absorbed does not appear, because heating depends only on the power that becomes heat.

The input power does depend on that fraction. Let $Q_{\rm in}$ describe leakage into the channel that brings the light, $Q_{\rm abs}$ linear absorption, and $Q$ all losses together. In the frame rotating at $\omega_0$, the drive term is $\kappa s$, where $|s|^2=P_{\rm in}$. Time reversal fixes $\kappa$. A lossless cavity that leaks into this one channel emits the power $(\omega_0/Q_{\rm in})|a|^2$. In the reversed process the same power enters, nothing leaves, and $a$ grows at the rate $\omega_0/2Q_{\rm in}$:

$$\frac{\omega_0}{2Q_{\rm in}}a=-\frac{\omega_0}{2Q_{\rm in}}a+\kappa s,\qquad |\kappa s|^2=\left(\frac{\omega_0}{Q_{\rm in}}\right)^2|a|^2.$$

Dividing by $|s|^2=(\omega_0/Q_{\rm in})|a|^2$ gives $|\kappa|^2=\omega_0/Q_{\rm in}$. On resonance the real cavity has $U=|\kappa|^2P_{\rm in}/(\omega_0/2Q)^2$, and since $P_{\rm abs}=\omega_0U/Q_{\rm abs}$,

$$\frac{P_{\rm pk}}{P_{\rm in}}=\frac{4Q^2}{Q_{\rm in}Q_{\rm abs}}.$$

For $Q=100000$ and $Q_{\rm in}=Q_{\rm abs}=200000$ the ratio is one: all the light in the channel is absorbed, and the threshold input is also 3.18 µW. With weaker absorption or further losses the ratio is smaller, and more input is needed for the same heat.

## If the absorption is nonlinear

Silicon also absorbs pairs of 1550 nm photons, and the carriers set free in this way absorb more light. The heat then grows as a higher power of the stored energy. Suppose first that all heat goes as $U^m$, while the linewidth stays fixed and carriers do not shift the resonance. The parametric curve becomes

$$x=u+\frac{Y}{(1+u^2)^m},\qquad \frac{dx}{du}=1-\frac{2muY}{(1+u^2)^{m+1}}.$$

The steepest point is where $u/(1+u^2)^{m+1}$ is largest. Setting its derivative to zero gives $1+u^2-2(m+1)u^2=0$, hence $u^2=1/(2m+1)$. The threshold is

$$Y_m=\frac{(1+u^2)^{m+1}}{2mu}\quad\text{at}\quad u=\frac1{\sqrt{2m+1}}.$$

For $m=1$ this returns 3.18 µW. Pure two-photon heating, $m=2$, gives 2.00 µW, and pure heating by carriers made in this way, $m=3$, gives 1.55 µW. A higher power makes the heating curve narrower and steeper, so less peak heat is needed. Under these conditions the threshold stays within about a factor of two of the linear result.

## When the linear estimate holds

Which mechanism dominates depends on the stored energy behind a given amount of linear heat,

$$U=\frac{P_cQ_{\rm abs}}{\omega_0}.$$

A cleaner cavity, with larger $Q_{\rm abs}$, must store more light to reach the same heat. For a rough estimate, spread the energy uniformly over an effective volume $V=0.3$ µm³. With refractive index $n=3.48$, the intensity is $I=cU/(nV)$. Two-photon absorption takes the power $P_2=\beta I^2V$, with $\beta$ about 0.8 cm/GW. Each pair of photons creates one electron-hole pair, so a carrier lifetime $\tau_c=0.5$ ns leads to the density

$$N=\frac{P_2\tau_c}{2\hbar\omega_0V}.$$

The carriers absorb $P_3=\sigma N(c/n)U$, with $\sigma$ about $1.5\times10^{-17}$ cm². They also lower the index by about $5\times10^{-21}$ cm³ times $N$. This linear form is rough: the measured index change grows more slowly than the density, so at low density the drop per carrier pair is larger. If the mode lies wholly in silicon, an index change $\Delta n$ moves the resonance by $\lambda_0\Delta n/n$, so this shift is towards shorter wavelength, against the thermal one. The Kerr effect, with a coefficient of about $5\times10^{-18}$ m²/W, gives a small shift to longer wavelength.

At $Q_{\rm abs}=200000$ the stored energy is 0.52 fJ. Two-photon absorption adds 0.054 µW and carrier absorption 0.024 µW, together 2.5% of $P_c$. The carrier shift is 0.79 pm and the Kerr shift 0.33 pm, against a thermal shift of 11.9 pm. The nonlinear loss is 1.2% of the linear total loss. The estimate below neglects the slight broadening this causes, which would raise the threshold by about another 2%.

The effect on the threshold can be estimated by comparing slopes at $u_c$, where the energy is $3/4$ of its peak. Relative to a linear term, the slope of a quadratic term carries the factor $2\times\frac34=1.5$, and that of a cubic term $3\times\frac9{16}=1.69$. The extra heats of 0.054 and 0.024 µW correspond to shifts of 0.20 and 0.09 pm. The effective total is

$$11.93+1.5(0.20-0.79)+1.69(0.09)+0.33\simeq11.5\ \text{pm}.$$

The stored energy must therefore rise by about 3.5% to restore the critical slope. Adding the nonlinear heat gives a total on-resonance absorption close to 3.4 µW. A calculation with all four effects, at fixed linewidth, gives 3.38 µW, 6% above the simple estimate. Published power-law fits to the measured carrier index change, together with the line broadening, raise this to between 3.6 and 3.9 µW, 14 to 24% above the simple estimate, depending on the fit.

The corrections grow quickly. At fixed $P_c$ and $Q$, the stored energy and Kerr shift are proportional to $Q_{\rm abs}$, two-photon absorption and carrier shift to $Q_{\rm abs}^2$, and carrier absorption to $Q_{\rm abs}^3$. At $Q_{\rm abs}=500000$ the nonlinear heat is already 0.71 µW, or 22% of $P_c$, and the carrier shift is 4.9 pm. At $Q_{\rm abs}=1000000$ the nonlinear heat would be 4.3 µW, more than the linear heat, and the carrier shift 20 pm, more than a linewidth. These last values show that the linear model has failed. They do not give the new threshold, which requires the carrier density and the temperature to be treated together.

## The numbers beside real cavities

The example lies in the regime of suspended silicon photonic-crystal cavities, whose thin membranes carry heat away poorly. A thermo-optic coefficient of about $1.8\times10^{-4}$ per kelvin gives 0.080 nm/K for a mode wholly in silicon. The stated 0.075 nm/K is slightly smaller, as expected when part of the field lies in air. The thermal resistance depends strongly on the membrane and its surroundings. The threshold changes in inverse proportion to it only while the nonlinear effects stay small, because a lower resistance requires more stored energy. At half the stated resistance and $Q_{\rm abs}=200000$, the rough coefficients above, with line broadening included, already put the threshold at about twice the value of the linear formula. The assumption of linear absorption has to be checked for each device. Silicon photonic-crystal cavities with a total quality factor above a million have been made. At fixed $Q_{\rm abs}/Q$, $R$ and $k$, the linear threshold corresponds to the same stored energy, and so to the same carrier shift, while the linewidth narrows as $1/Q$. The carrier shift therefore matters more in such devices, and the linear estimate should not be carried over to them unchecked. For the stated $Q$ and $R$ and the assumed volume and carrier lifetime, nonlinear absorption together with the carrier and Kerr shifts raises the threshold by roughly 6 to 24% at $Q_{\rm abs}=200000$, depending on the carrier coefficients and on whether the line broadening is included. At 1000000 the linear formula is no longer a reliable guide. The correction is sensitive to the assumed values: with the rough coefficients and line broadening, changing either the volume to 0.2 µm³ or the lifetime to 1 ns raises it to about 25%, and at 0.1 µm³ the linear formula fails even for $Q_{\rm abs}=200000$. A longer carrier lifetime brings this failure to lower $Q_{\rm abs}$, since the carrier density is proportional to it.

The figure of three microwatts thus applies to a cavity heated mainly by linear absorption, with a carrier shift much smaller than the thermal shift, and it means power absorbed on the heated resonance. The main values are in the numerical output.

## Values computed for the example and the checks

```
wavelength 1550 nm, Q 100000
thermal resistance 50000 K/W, tuning 0.075 nm/K
full linewidth 15.50 pm
reduced threshold Y_c 1.5396, half of it 0.7698
power for one-linewidth shift 4.133 uW
threshold, on-resonance absorbed power 3.182 uW
same from root counting 3.182 uW
power absorbed at critical point 2.386 uW
temperature rise on resonance 0.1591 K
temperature rise at critical point 0.1193 K
thermal shift on resonance 11.93 pm
thermal shift at critical point 8.95 pm
laser offset at critical point 13.42 pm
Slow sweeps:
max up-down difference at 0.9 P_c 3.1e-11 K
max up-down difference at 2.0 P_c 0.281 K
2 P_c, up sweep: jump 24.57, fold 24.51 pm
2 P_c, down sweep: jump 18.83, fold 18.91 pm
Threshold if heat goes as (stored energy)^m:
  m = 1: 3.182 uW
  m = 2: 1.996 uW
  m = 3: 1.555 uW
Rough silicon inputs:
  index 3.48, dn/dT 1.8e-04 1/K
  tuning at full confinement 0.080 nm/K
  two-photon coefficient 0.80 cm/GW
  Kerr index 5.0e-18 m^2/W
  volume 0.30 um^3, lifetime 0.5 ns
  carrier index drop 5.0e-21 cm^3 per pair density
  carrier absorption 1.5e-17 cm^2 per pair density
Neglected effects on resonance at P_c:
 Q_abs 200000: stored energy 0.524 fJ
  two-photon 0.054 uW, carrier abs. 0.024 uW
  pair density 3.53e+14 cm^-3
  carrier blue shift 0.79 pm, Kerr red 0.33 pm
  nonlinear loss / linear total loss 1.2 %
 Q_abs 500000: stored energy 1.309 fJ
  two-photon 0.339 uW, carrier abs. 0.373 uW
  pair density 2.21e+15 cm^-3
  carrier blue shift 4.91 pm, Kerr red 0.84 pm
  nonlinear loss / linear total loss 4.5 %
 Q_abs 1000000: stored energy 2.618 fJ
  two-photon 1.357 uW, carrier abs. 2.985 uW
  pair density 8.82e+15 cm^-3
  carrier blue shift 19.65 pm, Kerr red 1.67 pm
  nonlinear loss / linear total loss 13.6 %
threshold with all four, Q_abs 200000: 3.378 uW
change from simple estimate 6.2 %
```
